**Third-harmonic thermometry of an aluminium line on sapphire**

**Problem**

A straight aluminium line lies on the flat surface of a thick sapphire substrate. It serves as heater and thermometer at once. The current is I(t) = I₀ cos ωt, with ω = 2πf, and the time-mean temperature of the line is 300 K. All currents and voltages are stated as peak amplitudes.

Data of the line:

- half-width b = 5 µm, so the full width is 2b
- length l = 2 mm
- resistance at the mean temperature R₀ = 25 Ω
- current amplitude I₀ = 40 mA
- temperature coefficient of resistance β = 0.004 K⁻¹, an assumed value, defined by R = R₀(1 + β δT), where δT is the departure from the mean temperature

Data of the substrate:

- thermal conductivity k = 30 W/(m K) at 300 K (compiled value, Toher 2017), used here as the conductivity of an isotropic medium
- heat capacity per volume C = 3 × 10⁶ J/(m³ K), an assumed value

The two frequencies are f₁ = 100 Hz and f₂ = 1000 Hz.

(a) Derive the complex amplitude ΔT of the line's temperature oscillation when the thermal length greatly exceeds b, and evaluate it at both frequencies.

(b) Find the third-harmonic voltage at both frequencies.

(c) An identical line on a second substrate, of unknown k and D, is driven with the same current. The in-phase third-harmonic voltages read V₁ = 0.820 mV at f₁ and V₂ = 0.565 mV at f₂. Find k and the thermal diffusivity D = k/C of this substrate.

(d) Find the leading effect of the finite width on the conductivity obtained in (c), and compare it with the effect on a conductivity obtained from the out-of-phase signal.

**Premises**

The substrate fills the half-space z > 0. The temperature does not vary along the line. Heat enters uniformly over |x| < b, and no heat crosses the rest of the surface. The line stores no heat and has the temperature of the surface beneath it; its resistance responds to the average of that temperature over the width. The heating power is calculated with R₀, which keeps the third-harmonic voltage to first order in β.

**Solution of (a): the temperature oscillation**

The heating power is

I²R₀ = (I₀²R₀/2)(1 + cos 2ωt).

Its oscillating part has the amplitude

P = I₀²R₀/2 = ½ × (40 mA)² × 25 Ω = 20 mW.

The heat equation is linear, so the oscillation can be treated apart from the steady heating. Write the oscillating temperature as Re[θ(x,z) exp(2iωt)]. Then

∂²θ/∂x² + ∂²θ/∂z² = q²θ,  q² = 2iω/D,  q = (2ω/D)^(1/2) exp(iπ/4).  (1)

The root with positive real part has been chosen. The thermal length is defined as λ = 1/|q| = √(D/2ω).

The heat flux entering the surface has the amplitude P/(2bl) for |x| < b and zero elsewhere. Its cosine transform is

∫ from −b to b of [P/(2bl)] cos(ux) dx = (P/l) sin(ub)/(ub).

For each wavenumber u, the solution of (1) that decays into the substrate is cos(ux) exp(−κz), with κ = √(u² + q²) and Re κ > 0. Its flux at the surface is kκ cos(ux). Matching the flux component by component gives

θ(x,0) = [P/(πlk)] ∫₀^∞ [sin(ub)/(ub)] cos(ux)/√(u² + q²) du.

Averaging cos(ux) over |x| < b supplies a second factor sin(ub)/(ub). With s = ub and ε = qb, the average temperature amplitude is

ΔT = [P/(πlk)] J(ε),  J(ε) = ∫₀^∞ sin²s / [s²√(s² + ε²)] ds.  (2)

To find J for small |ε|, use the elementary integral

sin²s/s² = ∫₀² (1 − w/2) cos(ws) dw.

Insert it in (2) and integrate over s first. For w > 0 and Re ε > 0,

∫₀^∞ cos(ws)/√(s² + ε²) ds = K₀(εw),

where K₀ is the modified Bessel function. At fixed ε, the integrals over s up to a finite limit are bounded by a constant plus a multiple of |ln w|. That bound is integrable over 0 < w < 2, so the upper limit may be taken to infinity under the w integral. Hence

J(ε) = ∫₀² (1 − w/2) K₀(εw) dw.  (3)

For small argument, with γ the Euler constant,

K₀(ζ) = −ln(ζ/2) − γ + (ζ²/4)[1 − γ − ln(ζ/2)] + O(ζ⁴ ln ζ).  (4)

The first two terms require

∫₀² (1 − w/2) dw = 1,  ∫₀² (1 − w/2) ln w dw = ln 2 − 3/2.

The two contributions of ln 2 cancel, leaving

J(ε) ≈ −ln ε + 3/2 − γ.

Define the dimensionless frequency a = 2ωb²/D = (b/λ)². Since ε = √a exp(iπ/4), its logarithm is ln ε = ½ ln a + iπ/4. Therefore, for b ≪ λ,

ΔT = [P/(πlk)] [−½ ln(2ωb²/D) + 3/2 − γ − iπ/4].  (5)

The negative imaginary part belongs to the time factor exp(+2iωt) and means that the temperature lags the power. The prefactor has the unit W/[m · W/(m K)] = K, and the bracket is a pure number.

Now insert the data:

D = k/C = [30 W/(m K)] / [3 × 10⁶ J/(m³ K)] = 1.00 × 10⁻⁵ m²/s

P/(πlk) = 20 mW / [π × 2 mm × 30 W/(m K)] = 106 mK

3/2 − γ = 0.9228

At f₁ the thermal length is λ = 89.2 µm, less than a tenth of l. At f₂ it is 28.2 µm, and b is less than a fifth of it. The dimensionless frequencies are

a₁ = 4πf₁b²/D = 0.00314,  a₂ = 4πf₂b²/D = 0.0314.

Write ΔT = X + iY. Equation (5) gives

at f₁: X = 106 mK × 3.804 = 404 mK,  Y = −83.3 mK

at f₂: X = 106 mK × 2.653 = 281 mK,  Y = −83.3 mK.

At this order the out-of-phase part is Y = −P/(4lk), which does not depend on frequency. The in-phase part falls linearly with ln ω.

**Solution of (b): the third-harmonic voltage**

The real temperature oscillation is X cos 2ωt − Y sin 2ωt. The voltage due to the resulting change of resistance is

I₀R₀β cos ωt (X cos 2ωt − Y sin 2ωt).

The products of cosines and sines are

cos ωt cos 2ωt = ½(cos 3ωt + cos ωt),  cos ωt sin 2ωt = ½(sin 3ωt + sin ωt).

The part at 3ω is therefore ½I₀R₀β(X cos 3ωt − Y sin 3ωt). With the convention Re[V₃ exp(3iωt)], its complex amplitude is

V₃ = ½ I₀R₀β ΔT.  (6)

The conversion factor is

½I₀R₀β = ½ × 40 mA × 25 Ω × 0.004 K⁻¹ = 2 mV/K.

Multiplying the temperature amplitudes by it gives

at f₁: Re V₃ = 0.807 mV,  Im V₃ = −0.167 mV

at f₂: Re V₃ = 0.563 mV,  Im V₃ = −0.167 mV.

These voltages are results of the model with the assumed β and C.

**Solution of (c): conductivity and diffusivity from two readings**

Subtract the real part of (5) at f₂ from that at f₁. The diffusivity, the half-width and the constant 3/2 − γ cancel:

X₁ − X₂ = [P/(2πlk)] ln(f₂/f₁).

Equation (6) turns the left side into 2(V₁ − V₂)/(I₀R₀β). With P = I₀²R₀/2,

k = I₀³R₀²β ln(f₂/f₁) / [8πl(V₁ − V₂)].  (7)

The units are A³ Ω² K⁻¹/(m V) = A V/(m K) = W/(m K). The readings differ by V₁ − V₂ = 0.255 mV, and ln(f₂/f₁) = 2.303. Thus

k = (40 mA)³ × (25 Ω)² × 0.004 K⁻¹ × 2.303 / [8π × 2 mm × 0.255 mV]

k = 28.7 W/(m K).

The diffusivity follows from the level of the signal. Let B₁ be the real part of the bracket in (5) at f₁. The signal is proportional to this real part, and the real part changes by ½ ln(f₂/f₁) between the two frequencies. Hence

B₁ = ½ ln(f₂/f₁) V₁/(V₁ − V₂) = 3.702.

Solving B₁ = −½ ln(4πf₁b²/D) + 3/2 − γ for D gives

D = 4πf₁b² exp(2B₁ − 3 + 2γ).  (8)

With the data,

D = 4π × 100 Hz × (5 µm)² × exp(5.559) = 8.15 × 10⁻⁶ m²/s.

The corresponding heat capacity per volume is k/D = 3.53 × 10⁶ J/(m³ K).

The conductivity is proportional to the assumed β. The diffusivity is independent of β, because (8) contains the voltages as a ratio.

The diffusivity is more sensitive to the readings. For a small change δV₂ in the second reading, (7) and (8) give

δk/k = δV₂/(V₁ − V₂),

δD/D = ln(f₂/f₁) V₁ δV₂/(V₁ − V₂)² = 2B₁ δk/k.

Here the relative change in D is 7.40 times the relative change in k.

**Solution of (d): leading effect of the finite width**

The next term of (4), inserted in (3), requires two further integrals:

∫₀² (1 − w/2)w² dw = 2/3,  ∫₀² (1 − w/2)w² ln w dw = (2/3) ln 2 − 7/18.

The resulting addition to J is

δJ = (ε²/6)[19/12 − γ − ln ε].

Since ε² = ia and ln ε = ½ ln a + iπ/4, its real and imaginary parts are

Re δJ = πa/24,  Im δJ = (a/6)[19/12 − γ − ½ ln a].  (9)

The in-phase difference between the two frequencies becomes

Re J(f₁) − Re J(f₂) = ½ ln(f₂/f₁) − π(a₂ − a₁)/24.

Formula (7) assumes the first term alone. The conductivity k_s that it returns therefore obeys

k_s/k = 1/(1 − η),  η = π(a₂ − a₁)/[12 ln(f₂/f₁)].  (10)

For the substrate of part (a), k_s exceeds k by 0.32 %.

The out-of-phase signal gives a conductivity k_o = −P/(4lY) through the leading formula. Including (9) at f₂,

k_o/k = 1/{1 − [2a₂/(3π)][19/12 − γ − ½ ln a₂]}.

The excess is now 1.9 %. At these frequencies, the slope is thus less affected by the finite width than the out-of-phase signal at f₂.

The same correction can be applied to part (c). The diffusivity from (8) gives a₁ = 0.00385 and a₂ = 0.0385 for the second substrate, so η = 0.00394. The corrected conductivity is

k = (1 − η) × 28.7 W/(m K) = 28.6 W/(m K).

**Results**

The model of the sapphire substrate has temperature amplitudes (404 − 83.3 i) mK at f₁ and (281 − 83.3 i) mK at f₂, from the low-frequency formula (5). For the second substrate, the two readings give k = 28.7 W/(m K) and D = 8.15 × 10⁻⁶ m²/s before the width correction.